**Optimal side and elongation threshold of a strained epitaxial island**

For the Tersoff-Tromp energy at fixed height h, the best square has side α0 = eφh exp(Γ/ch), and squares of fixed area become unstable beyond eα0. Here Γ is the net edge energy, c the elastic constant of the relaxation, and φ = e^(−3/2) cot θ for facet angle θ. The program asserts the half-space response symbolically, and compares the finite-edge elastic energy with direct quadrature over the ramps. It finds the optimum by a free search over both sides, and the threshold from the energy change under a small elongation. For rough CoSi2 on Si(001) values the output gives α0 = 988 nm and a threshold of 2687 nm. With finite edge length kept on an elastically isotropic substrate, the instability falls at 0.842 times the best square, so that square is itself unstable. The program leaves out the elastic anisotropy of silicon, which raises this ratio to about 1.15 for the ⟨110⟩ edges of this island, so there the best square is stable. The output also shows how strongly α0 depends on misfit, shear modulus and facet energy.

## Check in Python

```python
"""
Strained epitaxial island: optimal square and elongation instability.

Result under test: for a rectangular island of fixed height h with the
Tersoff-Tromp energy
  E = 2 G h (s+t) - 2 c h^2 [ t ln(s/(phi h)) + s ln(t/(phi h)) ]
the energy per volume is lowest for s = t = alpha0 = e phi h exp(G/(c h)),
and at fixed area a square of side a is unstable beyond a = e alpha0.
Symbols: s, t sides at mid-height; w = h cot(theta) run of a facet;
phi = exp(-3/2) cot(theta); G net edge energy per facet height;
c = sigma^2 (1-nu)/(2 pi mu), sigma film stress, mu, nu of the substrate.
The elastic energy is also computed with edges of finite length, to find
what the Tersoff-Tromp form leaves out.
Units: nm, eV, K; moduli and stresses in GPa.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

GPA = 1e9 * 1e-27 / const.e            # one GPa in eV/nm^3
KB = const.k / const.e                 # eV/K

# ---- half-space response to a longitudinal sinusoidal shear load ----
x, z = sp.symbols("x z", real=True)
q, mu_s, nu_s, load = sp.symbols("q mu nu f", positive=True)
A, B, C, D = sp.symbols("A B C D")
ux = (A + B * z) * sp.exp(-q * z) * sp.sin(q * x)
uz = (C + D * z) * sp.exp(-q * z) * sp.cos(q * x)
div = sp.diff(ux, x) + sp.diff(uz, z)
balance_x = (1 - 2 * nu_s) * (sp.diff(ux, x, 2) + sp.diff(ux, z, 2)) + sp.diff(div, x)
balance_z = (1 - 2 * nu_s) * (sp.diff(uz, x, 2) + sp.diff(uz, z, 2)) + sp.diff(div, z)
shear = mu_s * (sp.diff(ux, z) + sp.diff(uz, x))
normal = 2 * mu_s * (sp.diff(uz, z) + nu_s / (1 - 2 * nu_s) * div)
crest = sp.pi / (2 * q)
equations = []
for expression, place in ((balance_x, crest), (balance_z, 0)):
    poly = sp.expand(sp.simplify(expression.subs(x, place) * sp.exp(q * z)))
    equations += [poly.subs(z, 0), sp.expand(poly.subs(z, 1) - poly.subs(z, 0))]
equations.append(shear.subs(x, crest).subs(z, 0) + load)
equations.append(normal.subs(x, 0).subs(z, 0))
solution = sp.solve(equations, [A, B, C, D], dict=True)[0]
assert sp.simplify(solution[A] - (1 - nu_s) * load / (mu_s * q)) == 0

# ---- Fourier and real-space relaxation energies, Gaussian hill, c = 1 ----
fourier = -np.pi * quad(lambda k: 2 * np.pi * k**2 * np.exp(-k**2), 0, 12)[0]
real = -0.5 * quad(lambda r: 2 * np.pi * np.pi * np.exp(-r**2 / 4)
                   * (1 - r**2 / 4), 0, 30)[0]
assert abs(fourier / real - 1) < 1e-8


# ---- elastic energy of a ramp-edged island by direct quadrature ----
def smooth_abs(v, w):
    v = np.abs(v)
    return np.where(v < w, w / 3 + v**2 / w - v**3 / (3 * w**2), v)


def smooth_abs_second(v, w):
    v = np.abs(v)
    return np.where(v < w, 2 / w * (1 - v / w), 0.0)


def profile_correlation(v, length, w):
    return 0.5 * (smooth_abs(v + length, w) + smooth_abs(v - length, w)) - smooth_abs(v, w)


def force_correlation(v, length, w):
    return smooth_abs_second(v, w) - 0.5 * (
        smooth_abs_second(v + length, w) + smooth_abs_second(v - length, w))


def graded_nodes(length, w):
    breaks, edge = [0.0], w * 2.0**-20
    while edge < length - w:
        breaks.append(edge)
        edge *= 2
    breaks = np.array(breaks + [length - w, length, length + w])
    g, weight = np.polynomial.legendre.leggauss(10)
    half = np.diff(breaks) / 2
    mid = (breaks[1:] + breaks[:-1]) / 2
    return (mid[:, None] + half[:, None] * g).ravel(), (half[:, None] * weight).ravel()


def pair_quadrature(separation, length, w):
    """Relaxation by two parallel edges, in units of -2 c h^2."""
    px, wx = graded_nodes(separation, w)
    py, wy = graded_nodes(length, w)
    fx = wx * force_correlation(px, separation, w)
    fy = wy * profile_correlation(py, length, w)
    return fx @ (1 / np.hypot(px[:, None], py[None, :])) @ fy


def finite_edge_bracket(s, t, w):
    d = np.hypot(s, t)
    return (t * np.log(2 * s * t / (w * (t + d))) + s * np.log(2 * s * t / (w * (s + d)))
            + 2 * d - (s + t) / 2)


w_test = 0.002
quadrature_values = {}
for t_test in (1.0, 3.0):
    value = pair_quadrature(1.0, t_test, w_test) + pair_quadrature(t_test, 1.0, w_test)
    quadrature_values[t_test] = value
    assert abs(value - finite_edge_bracket(1.0, t_test, w_test)) < 2 * w_test
# a long pair must give ln(s/w) + 3/2 per length, up to an end term s/t
long_pair = pair_quadrature(1.0, 400.0, w_test) / 400.0
long_formula = np.log(1 / w_test) + 1.5
assert abs(long_pair - long_formula) < 0.004

# ---- example: rough values typical of CoSi2 on Si(001) ----
height = 12.0
cot_theta = 3 / np.sqrt(2)             # {311} facet on (001)
csc_theta = np.sqrt(1 + cot_theta**2)
gamma_facet, gamma_top, gamma_sub, gamma_int = 7.5, 8.7, 8.7, 2.4   # eV/nm^2
misfit_300, expansion_difference, temperature = 0.012, 6e-6, 900.0
film_modulus, mu, nu = 200.0, 65.0, 0.22
misfit = misfit_300 - expansion_difference * (temperature - 300.0)
ramp = height * cot_theta


def net_edge_energy(facet):
    return facet * csc_theta - 0.5 * cot_theta * (gamma_top + gamma_sub - gamma_int)


def elastic_constant(strain, shear_modulus):
    stress = film_modulus * strain
    return stress**2 * (1 - nu) / (2 * np.pi * shear_modulus) * GPA


def optimal_side(edge, c_el):
    return np.exp(-0.5) * ramp * np.exp(edge / (c_el * height))


Gam = net_edge_energy(gamma_facet)
c = elastic_constant(misfit, mu)
alpha0 = optimal_side(Gam, c)


# surface energy from the actual faces of the truncated pyramid
def surface_energy(s, t):
    top, base = (s - ramp) * (t - ramp), (s + ramp) * (t + ramp)
    slant = np.hypot(height, ramp)
    sides = 2 * slant * ((s - ramp) + (s + ramp)) / 2 + 2 * slant * ((t - ramp) + (t + ramp)) / 2
    return gamma_top * top + (gamma_int - gamma_sub) * base + gamma_facet * sides


area_coefficient = gamma_top + gamma_int - gamma_sub
change = surface_energy(900, 700) - surface_energy(300, 200)
expected = area_coefficient * (900 * 700 - 300 * 200) + 2 * Gam * height * (1600 - 500)
assert abs(change / expected - 1) < 1e-10


def tt_energy(s, t):
    phi_h = np.exp(-1.5) * ramp
    return (2 * Gam * height * (s + t)
            - 2 * c * height**2 * (t * np.log(s / phi_h) + s * np.log(t / phi_h)))


def full_energy(s, t):
    return 2 * Gam * height * (s + t) - 2 * c * height**2 * finite_edge_bracket(s, t, ramp)


def density(energy, s, t):
    return energy(s, t) / (height * s * t)


def stretched(energy, a, u):
    return energy(a * np.exp(-u), a * np.exp(u))


def threshold(energy, low, high):
    du = 0.01
    return brentq(lambda a: stretched(energy, a, du) - energy(a, a), low, high, xtol=1e-9)


# optimum of the Tersoff-Tromp energy, searched over both sides freely
search = minimize(lambda p: 1e3 * density(tt_energy, *np.exp(p)), np.log([500.0, 3000.0]),
                  method="Nelder-Mead",
                  options=dict(xatol=1e-9, fatol=1e-13, maxiter=2000, maxfev=4000))
best_s, best_t = np.exp(search.x)
assert abs(best_s / alpha0 - 1) < 1e-4 and abs(best_t / alpha0 - 1) < 1e-4

# loss of stability of the square at fixed area
a_crit = threshold(tt_energy, 1.5 * alpha0, 5 * alpha0)
assert abs(a_crit / (np.e * alpha0) - 1) < 1e-4
u_grid = np.linspace(0.05, 5, 400)
a_below = 0.98 * a_crit
assert np.all(stretched(tt_energy, a_below, u_grid) > tt_energy(a_below, a_below))

# elongated shapes beyond threshold
shapes = []
for factor in (1.1, 1.5, 3.0):
    a = factor * a_crit
    found = minimize_scalar(lambda u: stretched(tt_energy, a, u) / tt_energy(a, a) * -1
                            if tt_energy(a, a) < 0 else stretched(tt_energy, a, u),
                            bounds=(0.01, 5), method="bounded", options=dict(xatol=1e-10))
    u = found.x
    assert abs(u / np.tanh(u) - np.log(a / alpha0)) < 1e-4
    gain = tt_energy(a, a) - stretched(tt_energy, a, u)
    assert gain > 0
    shapes.append((factor, a, a * np.exp(-u), a * np.exp(u), np.exp(2 * u), gain))

# the same questions with edges of finite length
full_best = np.exp(minimize_scalar(lambda p: 1e3 * density(full_energy, np.exp(p), np.exp(p)),
                                   bounds=(np.log(alpha0 / 2), np.log(8 * alpha0)),
                                   method="bounded", options=dict(xatol=1e-10)).x)
full_crit = threshold(full_energy, alpha0, 4 * alpha0)
corner_log = np.log(2 / (1 + np.sqrt(2)))
assert abs(full_best / (alpha0 * np.exp(2 - np.sqrt(2) - corner_log)) - 1) < 1e-4
assert abs(full_crit / full_best / np.exp(2 * np.sqrt(2) - 3) - 1) < 2e-4
a_below = 0.98 * full_crit
assert np.all(stretched(full_energy, a_below, u_grid) > full_energy(a_below, a_below))
a_above = 1.02 * full_crit
assert np.min(stretched(full_energy, a_above, u_grid)) < full_energy(a_above, a_above)
# on an isotropic substrate longer islands are better over these lengths,
# and a long one has width close to alpha0
lengths = alpha0 * np.array([3.0, 4, 6, 10, 20, 50, 100, 200])
best_densities = []
for t in lengths:
    r = minimize_scalar(lambda p: 1e3 * density(full_energy, np.exp(p), t),
                        bounds=(np.log(0.4 * alpha0), np.log(3 * alpha0)), method="bounded")
    best_densities.append(r.fun / 1e3)
assert np.all(np.diff(best_densities) < 0)
a_long = 50 * alpha0
u_long = minimize_scalar(lambda u: stretched(full_energy, a_long, u) / (c * height**2 * a_long),
                         bounds=(0.5, 8), method="bounded", options=dict(xatol=1e-9)).x
wire_width = a_long * np.exp(-u_long)
assert abs(wire_width / alpha0 - 1) < 5e-3
full_square_density = density(full_energy, full_best, full_best)
wire_density = density(full_energy, alpha0, 1e6 * alpha0)
assert wire_density < full_square_density

# neglected effects for the example's own numbers
alpha_300 = optimal_side(Gam, elastic_constant(misfit_300, mu))
alpha_soft = optimal_side(Gam, elastic_constant(misfit, 51.0))
alpha_stiff = optimal_side(Gam, elastic_constant(misfit, 80.0))
alpha_facet = optimal_side(net_edge_energy(1.01 * gamma_facet), c)
burgers = 0.384
stress = film_modulus * misfit


def dislocation_balance(h):            # 60-degree dislocation, force minus line tension
    tension = mu * burgers**2 * (1 - nu / 4) / (4 * np.pi * (1 - nu)) * (np.log(h / burgers) + 1)
    return stress * h * burgers / 2 - tension


critical_thickness = brentq(dislocation_balance, 2.0, 1000.0)

print("INPUTS (rough, CoSi2 on Si(001))")
print(f"height h = {height:.1f} nm, facet run w = {ramp:.2f} nm")
print(f"facet angle = {np.degrees(np.arctan(1 / cot_theta)):.2f} degrees")
print(f"facet, top surface energy = {gamma_facet:.2f}, {gamma_top:.2f} eV/nm^2")
print(f"substrate, interface energy = {gamma_sub:.2f}, {gamma_int:.2f} eV/nm^2")
print(f"misfit at 300 K = {100 * misfit_300:.2f} %")
print(f"expansion difference = {expansion_difference:.1e} 1/K")
print(f"misfit at {temperature:.0f} K = {100 * misfit:.2f} %")
print(f"film biaxial modulus = {film_modulus:.0f} GPa, stress = {stress:.2f} GPa")
print(f"substrate shear modulus = {mu:.0f} GPa, Poisson ratio = {nu:.2f}")
print("TERSOFF-TROMP RESULTS")
print(f"net edge energy Gamma = {Gam:.4f} eV/nm^2")
print(f"elastic constant c = {c:.5f} eV/nm^3, c h = {c * height:.4f} eV/nm^2")
print(f"exponent Gamma/(c h) = {Gam / (c * height):.3f}")
print(f"optimal side alpha0, formula = {alpha0:.1f} nm")
print(f"optimal sides, free search = {best_s:.1f}, {best_t:.1f} nm")
print(f"instability side, from energy = {a_crit:.1f} nm")
print(f"instability side / alpha0 = {a_crit / alpha0:.4f} (e = {np.e:.4f})")
print(f"E/V at optimal square = {1e3 * density(tt_energy, alpha0, alpha0):.4f} meV/nm^3")
for factor, a, width, length, aspect, gain in shapes:
    print(f"a = {factor:.1f} x threshold = {a:.0f} nm: width {width:.0f} nm, length {length:.0f} nm")
    print(f"   aspect ratio {aspect:.2f}, energy gain over square {gain:.0f} eV")
print("ELASTIC QUADRATURE (s = 1, w = 0.002, units of -2 c h^2)")
for t_test, value in quadrature_values.items():
    print(f"t = {t_test:.0f}: quadrature {value:.4f}, "
          f"finite-edge formula {finite_edge_bracket(1.0, t_test, w_test):.4f}")
print(f"long pair per length: {long_pair:.4f}, ln(s/w)+3/2 = {long_formula:.4f}")
print("FINITE EDGE LENGTH KEPT (isotropic substrate)")
print(f"best square = {full_best:.1f} nm = {full_best / alpha0:.4f} alpha0")
print(f"instability side = {full_crit:.1f} nm = {full_crit / alpha0:.4f} alpha0")
print(f"instability side / best square = {full_crit / full_best:.4f}")
print(f"E/V best square = {1e3 * full_square_density:.4f} meV/nm^3")
print(f"E/V long wire = {1e3 * wire_density:.4f} meV/nm^3")
print(f"width of long island (area (50 alpha0)^2) = {wire_width:.1f} nm")
print("OTHER NEGLECTED EFFECTS")
print(f"alpha0 with the 300 K misfit = {alpha_300:.1f} nm")
print(f"alpha0 with shear modulus 51 GPa = {alpha_soft:.1f} nm")
print(f"alpha0 with shear modulus 80 GPa = {alpha_stiff:.1f} nm")
print(f"alpha0 with facet energy 1 % higher = {alpha_facet:.1f} nm")
print(f"dislocation critical thickness (b = {burgers:.3f} nm) = {critical_thickness:.1f} nm")
print(f"area term per volume = {1e3 * area_coefficient / height:.1f} meV/nm^3")
print(f"thermal energy at {temperature:.0f} K = {KB * temperature:.4f} eV")
print(f"h/alpha0 = {height / alpha0:.4f}")
print("all good")
```

It prints:

```
INPUTS (rough, CoSi2 on Si(001))
height h = 12.0 nm, facet run w = 25.46 nm
facet angle = 25.24 degrees
facet, top surface energy = 7.50, 8.70 eV/nm^2
substrate, interface energy = 8.70, 2.40 eV/nm^2
misfit at 300 K = 1.20 %
expansion difference = 6.0e-06 1/K
misfit at 900 K = 0.84 %
film biaxial modulus = 200 GPa, stress = 1.68 GPa
substrate shear modulus = 65 GPa, Poisson ratio = 0.22
TERSOFF-TROMP RESULTS
net edge energy Gamma = 1.6792 eV/nm^2
elastic constant c = 0.03364 eV/nm^3, c h = 0.4037 eV/nm^2
exponent Gamma/(c h) = 4.159
optimal side alpha0, formula = 988.4 nm
optimal sides, free search = 988.4, 988.4 nm
instability side, from energy = 2686.7 nm
instability side / alpha0 = 2.7183 (e = 2.7183)
E/V at optimal square = -1.6339 meV/nm^3
a = 1.1 x threshold = 2955 nm: width 1722 nm, length 5071 nm
   aspect ratio 2.94, energy gain over square 402 eV
a = 1.5 x threshold = 4030 nm: width 1278 nm, length 12712 nm
   aspect ratio 9.95, energy gain over square 10929 eV
a = 3.0 x threshold = 8060 nm: width 1062 nm, length 61189 nm
   aspect ratio 57.63, energy gain over square 204070 eV
ELASTIC QUADRATURE (s = 1, w = 0.002, units of -2 c h^2)
t = 1: quadrature 13.8812, finite-edge formula 13.8812
t = 3: quadrature 29.4686, finite-edge formula 29.4686
long pair per length: 7.7121, ln(s/w)+3/2 = 7.7146
FINITE EDGE LENGTH KEPT (isotropic substrate)
best square = 2143.2 nm = 2.1685 alpha0
instability side = 1805.4 nm = 1.8266 alpha0
instability side / best square = 0.8424
E/V best square = -0.7535 meV/nm^3
E/V long wire = -0.8170 meV/nm^3
width of long island (area (50 alpha0)^2) = 988.6 nm
OTHER NEGLECTED EFFECTS
alpha0 with the 300 K misfit = 118.5 nm
alpha0 with shear modulus 51 GPa = 403.5 nm
alpha0 with shear modulus 80 GPa = 2580.8 nm
alpha0 with facet energy 1 % higher = 1528.0 nm
dislocation critical thickness (b = 0.384 nm) = 12.9 nm
area term per volume = 200.0 meV/nm^3
thermal energy at 900 K = 0.0776 eV
h/alpha0 = 0.0121
all good
```
